# Formal polarization of cubic lanthanum aluminate and fluorite hafnia

## Problem

Take cubic LaAlO₃ as the ions La³⁺, Al³⁺ and O²⁻, and cubic fluorite HfO₂ as Hf⁴⁺ and O²⁻. Both are insulators, and $a$ is the edge of the cube. In units of $a$ the sites are:

- LaAlO₃, simple cubic: La at $(0,0,0)$, Al at $(\tfrac12,\tfrac12,\tfrac12)$, O at $(\tfrac12,\tfrac12,0)$, $(\tfrac12,0,\tfrac12)$ and $(0,\tfrac12,\tfrac12)$.
- HfO₂, face-centred cubic: Hf at $(0,0,0)$, O at $\pm(\tfrac14,\tfrac14,\tfrac14)$.

(a) Why does a periodic crystal have a set of polarization values, and what do formal charges have to do with a Berry phase?

(b) Find the set for LaAlO₃. What is its component along a cube axis?

(c) Find the set for HfO₂. Does it contain the zero vector?

(d) What does each result mean for a thin film cut perpendicular to a cube axis? Use the rough values $a=0.38$ nm, relative permittivity 24 and band gap 5.6 eV for LaAlO₃.

## Hints

1. Replace one ion by its copy in the next cell. The crystal is the same; is the dipole of the listed ions the same?
2. Write a Wannier function as an integral of Bloch states over $k$, and let the position operator act on it.
3. Use the primitive cell. For hafnia its volume is not $a^3$.
4. A vector is zero when all its components vanish together. Compare whole vectors with the allowed jumps.
5. For the film, add the charges of the atomic planes one by one and apply Gauss's law.

## Solution

### (a) The set and the Berry phase

Let ion $j$ have charge $Z_je$, with $e>0$, and position $\mathbf r_j$ in a primitive cell of volume $\Omega$. The dipole per volume is

$$\mathbf P=\frac{e}{\Omega}\sum_j Z_j\mathbf r_j .$$

Moving the origin by $\mathbf d$ changes the sum by $-\mathbf d\sum_jZ_j$, which vanishes because the cell is neutral. Replacing ion $j$ by its copy at $\mathbf r_j+\mathbf R$, where $\mathbf R$ is a lattice vector, describes the same crystal but adds $Z_je\mathbf R/\Omega$. The bulk therefore fixes $\mathbf P$ only up to such jumps. The smallest charge that can be reassigned is one electron, so the convention is

$$\mathbf P\equiv\mathbf P+\frac{e\mathbf R}{\Omega},$$

and $e\mathbf R/\Omega$ is called a quantum of polarization.

The electrons enter through the centres of their Wannier functions. For one filled band in one dimension, let $\psi_k=e^{ikx}u_k$ be normalized over a cell and periodic in $k$. The Wannier function is

$$w(x)=\frac{a}{2\pi}\int_0^{2\pi/a}e^{ikx}u_k(x)\,dk .$$

Since $xe^{ikx}=-i\,\partial_ke^{ikx}$, an integration by parts gives

$$xw=\frac{a}{2\pi}\int_0^{2\pi/a}e^{ikx}\,i\,\partial_ku_k\,dk .$$

The boundary term vanishes because $\psi_k$ is periodic in $k$. Now take the product with $w$. Bloch states obey $\langle\psi_k|\psi_{k'}\rangle=(2\pi/a)\,\delta(k-k')$, which removes one integral and one factor $a/2\pi$:

$$\bar x=\langle w|x|w\rangle=\frac{a}{2\pi}\,\varphi,\qquad
\varphi=\int_0^{2\pi/a}i\langle u_k|\partial_ku_k\rangle\,dk .$$

Here $\varphi$ is the Berry phase. Multiplying $u_k$ by $e^{-i\beta(k)}$, with $\beta$ growing by $2\pi m$ across the zone, changes $\varphi$ by $2\pi m$ and $\bar x$ by $ma$. This is the same ambiguity as the choice of ion copy. In three dimensions the phase is averaged over the lines of $k$ parallel to a reciprocal lattice vector, and it gives the component of the centre along that vector.

In the ionic limit the electrons of each closed shell are centred on their nucleus. Nucleus and electrons together then act as a point charge $Z_je$, which is the formal charge.

Real bonds are partly covalent, but inversion symmetry protects the result. Inversion turns $\mathbf P$ into $-\mathbf P$ and leaves the crystal unchanged, so the two differ by a quantum and $2\mathbf P$ is itself a quantum. The allowed values are separated from each other, so $\mathbf P$ cannot drift from one to another while the gap stays open and inversion is kept. The formal charges give the right set if the real crystal can be reached from the ionic limit in this way, which is assumed here.

A chain shows the effect. Put a cation level at energy $+1$ on $x=0$ and an anion level at $-1$ on $x=a/2$, with equal hopping $t$ to both neighbours. The Berry phase of the lower band, computed from overlaps of neighbouring states on a grid of 400 $k$ points, puts the centre at $0.5a$ for $t=0$, $0.3$, $1$ and $2$. With unequal hoppings, 1.2 on the bond from $0$ to $a/2$ and 0.8 on the other, inversion is lost and the centre moves to $0.451a$, towards the cation on the stronger bond.

### (b) Lanthanum aluminate

The three oxygen positions add up to $a(1,1,1)$. Hence

$$\sum_jZ_j\mathbf r_j=3\,(0,0,0)+3a\left(\tfrac12,\tfrac12,\tfrac12\right)-2a(1,1,1)=-\frac a2(1,1,1).$$

The primitive volume is $\Omega=a^3$, and the lattice vectors are $\mathbf R=a(n_1,n_2,n_3)$ with integer $n_i$. One quantum is thus $(e/a^2)(n_1,n_2,n_3)$. Adding it, and absorbing the sign of $-\tfrac12=\tfrac12-1$ into the integers, gives

$$\boxed{\mathbf P=\frac{e}{a^2}\left(n_1+\tfrac12,\;n_2+\tfrac12,\;n_3+\tfrac12\right)}$$

The component along each cube axis is $e/(2a^2)$ modulo $e/a^2$: half a quantum. This does not mean that $\mathbf P$ points along one axis. The vector $(\tfrac12,0,0)e/a^2$ is not in the set, because all three components are half-odd together.

A cubic crystal can have such a value because symmetry acts on the whole set. Exchanging axes or reversing signs turns half-odd numbers into half-odd numbers, so the set as a whole picks out no direction.

For $a=0.38$ nm,

$$\frac{e}{2a^2}=\frac{1.602\times10^{-19}\ \text{C}}{2\,(0.38\times10^{-9}\ \text{m})^2}=0.555\ \text{C/m}^2=55.5\ \mu\text{C/cm}^2 .$$

### (c) Fluorite hafnia

The two oxygen positions cancel and hafnium sits at the origin:

$$\sum_jZ_j\mathbf r_j=4\,(0,0,0)-2a\left[\left(\tfrac14,\tfrac14,\tfrac14\right)-\left(\tfrac14,\tfrac14,\tfrac14\right)\right]=0 .$$

To write the full set we need the lattice. The cube holds four primitive cells, so $\Omega=a^3/4$. The primitive vectors are $\tfrac a2(0,1,1)$, $\tfrac a2(1,0,1)$ and $\tfrac a2(1,1,0)$. Their integer combinations are $\tfrac a2(n_1,n_2,n_3)$ with $n_1+n_2+n_3$ even, since each primitive vector adds two to the sum. Conversely, every such triple is reached, because its coefficients $(n_1+n_2+n_3)/2-n_i$ along the three primitive vectors are integers. Therefore

$$\boxed{\mathbf P=\frac{4e}{a^3}\,\mathbf R=\frac{2e}{a^2}(n_1,n_2,n_3),\quad n_1+n_2+n_3\ \text{even}}$$

and $n_1=n_2=n_3=0$ gives the zero vector.

The answer does not depend on which oxygen copy is listed. With the second oxygen at $a(\tfrac34,\tfrac34,\tfrac34)$ the sum is $-2a(1,1,1)$ and $\mathbf P=-(8e/a^2)(1,1,1)$. This corresponds to $n_i=-4$, whose sum $-12$ is even, so it is a quantum away from zero.

The quantum convention does not matter either. All formal charges in hafnia are even, so moving whole ions gives only the jumps $2e\mathbf R/\Omega$. That smaller set also contains zero. In LaAlO₃, moving La by $\mathbf R$ and one O by $\mathbf R$ gives a net charge $3-2=1$, so whole ions already reach every member of the set.

### (d) What a film shows

Cut LaAlO₃ into LaO and AlO₂ planes. Per area $a^2$, LaO carries $3-2=+1$ and AlO₂ carries $3-4=-1$ elementary charges. Stack $N$ pairs with LaO at the bottom and planes $a/2$ apart, with no field outside. Going upwards, Gauss's law gives $\varepsilon_0E=e/a^2$ above each LaO plane and zero above each AlO₂ plane. Half of the thickness $Na$ carries the field, so

$$\varepsilon_0\bar E=\frac{e}{2a^2}.$$

With no outside field, $\varepsilon_0\bar E+P_z=0$, hence $P_z=-e/(2a^2)$. The chosen faces have selected one of the values of $P_z$ allowed by the bulk set.

In a real film the ions and electrons respond and reduce the field by the relative permittivity:

$$\bar E=\frac{0.555\ \text{C/m}^2}{24\,\varepsilon_0}=26.1\ \text{MV/cm}.$$

This is 0.99 V per cell. The voltage across the film matches the 5.6 eV gap after between five and six cells, about 2.1 nm. In this rigid-band estimate, electrons can then pass from the valence band at one face to the conduction band at the other without cost in energy. The field is also about nine times a rough breakdown field of 3 MV/cm, so using a constant permittivity is an extrapolation. The estimate says that a thick film with ideal faces cannot keep this field; it does not say whether electrons, defects or adsorbed charge remove it.

The charge needed is half an electron per $a^2$, or $3.5\times10^{14}$ cm⁻², on each face. Put $-e/2$ per $a^2$ on the LaO face and $+e/2$ on the AlO₂ face. The field then alternates between $+e/(2a^2\varepsilon_0)$ in $N$ gaps and $-e/(2a^2\varepsilon_0)$ in $N-1$ gaps. One gap of width $a/2$ is left over, so the mean of $\varepsilon_0E$ is $e/(4Na^2)$, which vanishes for a thick film.

For hafnia, each Hf plane carries $+8e/a^2$. The oxygen planes $a/4$ above and below it receive $-4e/a^2$ each from that Hf layer. In a film ending on such half-filled oxygen planes, $\varepsilon_0E$ alternates between $-4e/a^2$ and $+4e/a^2$ in gaps of equal width. The mean field is zero: these faces select $P_z=0$, the value carried by the zero member of the set (faces fix only the normal component, so members such as $(2e/a^2)(1,1,0)$ share it). The bulk allows this value but does not enforce it. A neutral film that starts with a bare Hf plane and ends with a full oxygen plane has $P_z=-4e/a^2$, another allowed value, and does carry a mean field.

**Comparison with the real materials.** The cubic forms treated here are high-temperature forms of the pure compounds. At room temperature LaAlO₃ has tilted oxygen octahedra, and pure bulk hafnia is monoclinic. The tilt can be examined in a doubled cell with $\Omega=2a^3$ and lattice vectors $a(n_1,n_2,n_3)$, $n_1+n_2+n_3$ even. Its six oxygens surround one Al, and a rigid rotation about that Al leaves the sum of their positions at $a(3,3,3)$. With La at $0$ and $a(1,0,0)$, and Al at $a(\tfrac12,\tfrac12,\tfrac12)$ and $a(\tfrac32,\tfrac12,\tfrac12)$,

$$\sum_jZ_j\mathbf r_j=3a(1,0,0)+3a(2,1,1)-2a(3,3,3)=a(3,-3,-3).$$

The integers add up to $-3$, which is odd, so this is not a lattice vector and zero is still excluded. A single component no longer decides the matter, because the larger cell has finer quanta: $(1,0,0)e/(2a^2)$ now belongs to the set. The cell edge matters little, since a 1% larger $a$ lowers $e/(2a^2)$ by 2.0%.

## Variation 1: monovalent rock salt

*Put charge $+1$ at the origin and $-1$ at $a(\tfrac12,\tfrac12,\tfrac12)$ on the face-centred lattice. Is zero in the set?*

With $\Omega=a^3/4$,

$$\mathbf P=\frac{4e}{a^3}\left(-\frac a2\right)(1,1,1)=-\frac{2e}{a^2}(1,1,1).$$

The quanta are $(2e/a^2)(n_1,n_2,n_3)$ with even sum. Here the sum is $-3$, and adding even numbers keeps it odd. The set contains $(2e/a^2)(1,0,0)$, so zero occurs as a component, but the zero vector is absent. Cubic symmetry and inversion hold here as they do in fluorite, so symmetry alone does not place zero in the set; the charges and sites decide. With charges $\pm2$ the sum doubles to $-6$, which is even, and zero returns under the one-electron convention $e\mathbf R/\Omega$. Here, unlike in hafnia, the convention matters: if only whole ions are moved, the jumps double along with the dipole, and zero stays absent.

## Variation 2: switching a hafnia capacitor

*In a hafnia cube with $a=0.51$ nm, four of the eight oxygens move along $z$ from $-0.05$ nm to $+0.05$ nm about their cubic sites. Find the change of polarization.*

A capacitor measures the charge that flows, which is the change of $\mathbf P$ along the path. Each of the four ions carries $-2e$ and moves by 0.10 nm, in a volume $a^3$:

$$\Delta P_z=\frac{4(-2e)(0.10\ \text{nm})}{a^3}=-1.569\,\frac{e}{a^2}=-96.6\ \mu\text{C/cm}^2,$$

where $e/a^2=61.6$ μC/cm². The sign is negative because negative ions move upwards.

With the cube kept as the repeating cell, $P_z$ is defined modulo $e/a^2$. If both end values are first reduced to the range from 0 to $e/a^2$ and then subtracted, the result is $-96.6+61.6=-35.0$ μC/cm². One quantum has been lost. Following $P_z$ in small steps along the path keeps it.

This is a model distortion, not a computed structure of the polar orthorhombic phase used in memory capacitors. Half the size of the change, 48 μC/cm², is the magnitude of the model's polarization in each state; the two states have opposite signs. Films often show a remanent value of roughly 20 μC/cm²; they are usually polycrystalline and may contain non-polar phases, which the model leaves out. Formal charges are also less secure here, because the displaced structure has no inversion symmetry to fix its polarization. With a rough effective oxygen charge of $-2.5e$ and the same displacements, the change becomes about $-121$ μC/cm², 25% larger in size. A different switching path can change the result by whole quanta, so the path is part of the answer.
